The Phonon Boltzmann Equation as a Variational Problem, Solved by Conjugate Gradients

**Definitions and conventions**

A phonon mode λ = (q,s) has angular frequency ω, group velocity component v along x, and x_λ = ħω/(k_B T). Its equilibrium occupation is n = 1/(exp(x_λ) − 1). The crystal has N cells of volume Ω, and a·b means Σ_λ a_λ b_λ. Uniform translations are excluded.

A temperature gradient dT/dx changes the occupation to

N_λ = n + n(n+1)φ_λ,

with φ small. The factor n(n+1) is chosen because d ln[n/(n+1)]/dn = 1/[n(n+1)], so that to first order

δ ln[N_λ/(N_λ+1)] = φ_λ.  (1)

The treatment uses occupations alone, without coherences between modes, and scattering at lowest order in the cubic anharmonicity.

**Three modes by hand**

Let modes 1 and 2 merge into 3, and let 3 decay back. Energy conservation requires ω₁ + ω₂ = ω₃. The forward and backward rates are proportional to

F = N₁N₂(N₃+1),  B = (N₁+1)(N₂+1)N₃.

In equilibrium F/B = exp(−x₁−x₂+x₃) = 1. By (1), the perturbation changes ln(F/B) to φ₁+φ₂−φ₃. Hence F − B = B(F/B − 1) is, to first order, the equilibrium value of F times φ₁+φ₂−φ₃. With R the equilibrium event rate, the net forward rate is

R(φ₁+φ₂−φ₃).

Each net event removes one phonon from modes 1 and 2 and adds one to mode 3. With u = (1,1,−1), the occupations therefore change at the rate −R u(u·φ). Take R = 1 and let other processes damp each mode separately with strength ε > 0. The collision term is −Pφ, where

P = uuᵀ + ε1,  φ·Pφ = (φ₁+φ₂−φ₃)² + ε φ·φ.

This is a positive quadratic form. Suppose that heat flow drives the modes with a vector b, so that Pf = b, and that the conductivity is b·f in suitable units. Since u·u = 3,

P⁻¹ = (1/ε)[1 − uuᵀ/(3+ε)],

as multiplication by P confirms: the coefficient of uuᵀ is (1/ε)[1 − (3+ε)/(3+ε)] = 0.

First take b = u. Then Pu = (3+ε)u, and the conductivity is 3/(3+ε). The relaxation-time approximation keeps only the diagonal A = (1+ε)1 and gives 3/(1+ε). Its ratio to the true value is (3+ε)/(1+ε), or 3.1/1.1 = 2.818 for ε = 0.1. A relaxation-time conductivity is therefore not a lower bound in general.

Now take b = (1,0,0). Here u·b = 1, and the true value is

b·P⁻¹b = (1/ε)[1 − 1/(3+ε)] = (2+ε)/[ε(3+ε)].

Consider the function Q(f) = 2b·f − f·Pf. Its gradient is 2r, with r = b − Pf, so its maximum lies at Pf = b, where Q = b·P⁻¹b. Moving from f by αd gives

Q(f+αd) = Q(f) + 2α r·d − α² d·Pd.

The best step is α = r·d/(d·Pd), and the gain is (r·d)²/(d·Pd).

Start at f = 0 along d = b. Since b·Pb = 1+ε, the value reached is 1/(1+ε). With Pb = (1+ε,1,−1), the new residual is

r = b − Pb/(1+ε) = (0,−1,1)/(1+ε).

For the second direction take a combination of r and b with d·Pb = 0, so that it does not spoil the first maximization:

d = (2, −(1+ε), 1+ε).

Indeed d·Pb = 2(1+ε) − (1+ε) − (1+ε) = 0. Also r·d = 2 and u·d = −2ε, so

d·Pd = 4ε² + ε[4+2(1+ε)²] = 2ε(1+ε)(3+ε).

The gain is 2/[ε(1+ε)(3+ε)]. The sum of both contributions is

[ε(3+ε)+2]/[ε(1+ε)(3+ε)] = (2+ε)/[ε(3+ε)],

because ε²+3ε+2 = (1+ε)(2+ε). Two steps reach the solution.

As ε → 0 the two drives behave differently. For b = u the conductivity tends to 1. For b = (1,0,0) it diverges as 2/(3ε), because b has a component along vectors with u·f = 0, which the collision cannot relax.

**The quadratic form of a crystal**

The cubic Hamiltonian is

H₃ = (1/6) Σ V(1,2,3) A₁A₂A₃,  A_qs = a_qs + a†_−qs,

with q₁+q₂+q₃ equal to a reciprocal lattice vector. For one atom of mass M per cell,

V = N^(−1/2) [ħ/(2M)]^(3/2) (ω₁ω₂ω₃)^(−1/2) Φ,

where Φ is the third derivative of the energy per cell with respect to the three displacement-wave amplitudes. Density functional perturbation theory can supply the force constants that enter ω and Φ.

For 1+2→3 with distinct modes, six orderings cancel the factor 1/6. The matrix element is V(1,2,−3), where −3 denotes reversed wave vector. The golden rule, with δ(ħω) = δ(ω)/ħ, gives

R = (2π/ħ²)|V|² n₁n₂(n₃+1) δ(ω₁+ω₂−ω₃).  (2)

If modes 1 and 2 coincide, there are only three orderings, and the amplitude is V/2. The thermal average of m(m−1) over the phonon number m is 2n². The rate thus contains (1/4)(2n²) = n²/2, half of what (2) would give. A sum over ordered pairs (1,2) with weight 1/2 covers both cases: distinct pairs occur twice, equal pairs once. For equal modes the linearized rate assumes that the number distribution keeps its thermal form at the perturbed mean.

Adding the events of the three-mode example gives

φ·Pφ = ½ Σ R(φ₁+φ₂−φ₃)² ≥ 0,  (3)

and P is symmetric, since each event contributes a multiple of uuᵀ.

On a finite mesh δ is replaced by a Gaussian, and the forward and backward equilibrium factors no longer agree for each event. From n = exp(−x/2)/[2 sinh(x/2)] and n+1 = exp(x/2)/[2 sinh(x/2)],

n₁n₂(n₃+1) = exp[(x₃−x₁−x₂)/2]/[8 sinh(x₁/2) sinh(x₂/2) sinh(x₃/2)].

The exponential is 1 on shell. Setting it to 1 for smeared events as well gives one weight for both directions. Form (3) then remains symmetric and positive; energy conservation becomes approximate. Off shell this weight is a choice: single-mode rates obtained by linearizing F − B directly agree with it only on shell. In the model below, at 100 K, the two sets of rates differ by up to 16% per mode, and the direct rates give a relaxation-time conductivity of 35.5 instead of 33.9 W/(m K).

**From the Boltzmann equation to the conductivity**

In a steady state, drift balances collisions. To first order in the gradient,

v (dT/dx) ∂n/∂T = −Pφ,  ∂n/∂T = n(n+1)ħω/(k_B T²).

Setting φ = −(dT/dx)f removes the gradient:

Pf = b,  b = ħωv n(n+1)/(k_B T²).  (4)

The heat flux is

J = (1/NΩ) Σ ħωv n(n+1)φ = −(dT/dx)(k_B T²/NΩ) b·f.

With c = k_B T²/(NΩ), Fourier's law J = −κ dT/dx yields

κ = c b·P⁻¹b.  (5)

The diagonal A of P has a direct meaning. If one mode alone is perturbed, its excess δN = n(n+1)φ decays at the rate Aφ, so A = n(n+1)/τ. Replacing P by A in (5) gives

κ_RTA = c Σ b²/A = (1/NΩ) Σ C v²τ,  C = ħω ∂n/∂T.

**Why a trial gives a lower bound**

Let f* solve (4), and let f be any trial with f·Pf > 0. For every number t, positivity gives

0 ≤ (f*−tf)·P(f*−tf) = b·f* − 2t b·f + t² f·Pf.

Choosing t = b·f/(f·Pf) turns this into

κ = c b·f* ≥ c (b·f)²/(f·Pf).  (6)

Equality holds when f*−tf lies in the kernel of P. The bound does not depend on the scale of f. Completing the square gives the companion identity

2b·f − f·Pf = b·f* − (f−f*)·P(f−f*).  (7)

An error in f therefore enters this bound in second order.

Several trials g_i can be combined. With f = Σ a_i g_i, β_i = b·g_i and M_ij = g_i·Pg_j, maximizing 2a·β − a·Ma gives Ma = β and the bound c β·M⁻¹β. It is at least as high as the bound from each trial alone.

The kernel decides whether κ is finite. If Pg = 0 and b·g ≠ 0, adding sg to a trial changes b·f without limit while f·Pf stays fixed; the bound grows without limit and (4) has no solution. If b is orthogonal to the kernel, a solution exists for the finite matrix, and b·f* is the same for all solutions.

Energy conservation puts φ = ω in the kernel for unsmeared δ. Time reversal makes ω even and v odd under q → −q, so b·ω = 0 and no divergence follows. P does not mix even and odd functions, and one may work among odd functions alone. If all events conserve q without a reciprocal lattice vector, φ = q_x is also in the kernel. It is odd, and κ diverges whenever b·q_x ≠ 0. Umklapp or other momentum-relaxing scattering removes this divergence.

A second case follows from the same principle. Let another mechanism, such as elastic impurity scattering, add a positive form P′. Inverting (6),

1/κ = min_f f·(P+P′)f/[c(b·f)²] ≥ 1/κ_P + 1/κ_P′,

because the minimum of a sum is no smaller than the sum of the separate minima. Added scattering cannot raise κ, and adding the separate thermal resistances gives an upper bound on κ.

**How far the diagonal can mislead**

For any three numbers, (φ₁+φ₂−φ₃)² ≤ 3(φ₁²+φ₂²+φ₃²), by Cauchy–Schwarz with u. For distinct modes the right side is three times the event's diagonal contribution. For equal incoming modes the event gives (2φ₁−φ₃)² ≤ 2(4φ₁²+φ₃²), twice its diagonal contribution. Coincidence of mode 3 with an incoming mode would require the other phonon to have zero frequency; such events are excluded. Hence

f·Pf ≤ 3 f·Af.  (8)

Inserting f = b/A into (6) gives κ ≥ κ_RTA/3. The three-mode case with b = u approaches this limit as ε → 0.

Inequality (8) also bears on the simple iteration f ← f + A⁻¹(b−Pf). Its error is multiplied by 1 − A⁻¹P. Convergence from every start requires all eigenvalues of A⁻¹P to lie between 0 and 2, whereas (8) permits values up to 3.

**Preconditioned conjugate gradients**

The hand calculation becomes the following algorithm, with division by A taken mode by mode.

Start: f = 0, r = b, z = r/A, p = z.
Repeat:
α = r·z/(p·Pp)
f ← f + αp
r′ = r − αPp, z′ = r′/A
β = r′·z′/(r·z)
p ← z′ + βp, r ← r′, z ← z′.

P need not be stored. For each event compute s = R(p₁+p₂−p₃), including the weight 1/2; add s to entries 1 and 2 of the result and subtract it from entry 3.

Number the steps by k. Suppose p₀,…,p_(k−1) are mutually conjugate, meaning p_i·Pp_j = 0 for i ≠ j. The latest line maximization makes r_k orthogonal to p_(k−1). Orthogonality to older directions persists, because r changes by a multiple of Pp_(k−1). Each z_j is a combination of p₀,…,p_j, so r_k·z_j = 0 for j < k, and, since A is diagonal, z_k·r_j = 0.

From Pp_j = (r_j−r_(j+1))/α_j it follows that z_k·Pp_j = 0 for j < k−1. For j = k−1 it equals −z_k·r_k/α_(k−1). The new direction is conjugate to p_(k−1) if

β = −z_k·Pp_(k−1)/(p_(k−1)·Pp_(k−1)) = r_k·z_k/(r_(k−1)·z_(k−1)),

where the last step uses the definition of α. This completes the induction. It also justifies r·z in α: p differs from z by an older direction, to which r is orthogonal.

Since r_k is orthogonal to the whole search space, f_k maximizes Q there. As f_k lies in that space, f_k·r_k = 0 and b·f_k = f_k·Pf_k. Thus κ_k = c b·f_k is itself the variational bound, and it cannot decrease as the space grows.

The remaining deficit can be enclosed. From f*−f_k = P⁻¹r and (7),

κ − κ_k = c r·P⁻¹r.

Let μ > 0 be the smallest eigenvalue of A⁻¹P among odd functions. In the variables y = A^(−1/2)r the matrix A^(−1/2)PA^(−1/2) has eigenvalues between μ and 3, so

c r·A⁻¹r/3 ≤ κ − κ_k ≤ c r·A⁻¹r/μ.  (9)

The left inequality improves the lower bound at no extra cost. The right one needs μ, or a guaranteed lower bound on it. A variational estimate of μ lies above μ and gives no guarantee.

For the convergence rate, write the error as p_k(A⁻¹P)f*, where p_k is a polynomial of degree k with p_k(0) = 1. Conjugate gradients minimize its P-norm. Let m be the largest eigenvalue, C = m/μ > 1 and g = (√C−1)/(√C+1). A permitted choice is the Chebyshev polynomial T_k[(m+μ−2λ)/(m−μ)] divided by its value at λ = 0. The numerator is at most 1 in magnitude on the spectrum. The argument in the denominator is (C+1)/(C−1) = (g+1/g)/2, where T_k = (g^k+g^−k)/2 ≥ g^−k/2. Therefore

κ − κ_k ≤ 4κ g^(2k).  (10)

**A model crystal**

Take an fcc crystal with nearest-neighbour Morse bonds: mass 50 u, bond length a = 3 Å, stiffness K = 20 N/m and Morse exponent 1.5 Å⁻¹. The bond energy W(r) has W′(a) = 0, W″(a) = K and W‴(a) = −3K × 1.5 Å⁻¹. For bond direction n̂, differentiating W three times with respect to the bond vector gives

W_abc = W‴ n̂_a n̂_b n̂_c + (K/a)(n̂_aδ_bc + n̂_bδ_ac + n̂_cδ_ab − 3n̂_a n̂_b n̂_c).

A wave with polarization e changes the bond vector d by an amount proportional to e[exp(iq·d)−1]. Contracting W_abc with three such factors and summing over the six bonds per cell gives Φ. In degenerate subspaces the polarization basis is chosen to make the x velocity diagonal.

At 100 K, a 7×7×7 mesh has 3 × 343 − 3 = 1026 modes. The Gaussian smearing has a standard deviation of 0.5 THz in ω/2π and is cut off at four standard deviations. The quotient ω·Pω/ω·Aω is 0.0049 instead of zero, which measures the energy non-conservation caused by smearing.

The relaxation-time value is 33.91 W/(m K), while the solution of (4) gives 53.10 W/(m K). For f = b/A, c b·f = c f·Af = 33.91 W/(m K), and the bound (6) is 41.43 W/(m K). Hence

f·Pf/(f·Af) = 33.91/41.43 = 0.82.

The off-diagonal part of P lowers the quadratic form for this trial: f·(P−A)f = −0.18 f·Af. The first conjugate-gradient step is this same trial, multiplied by 41.43/33.91 = 1.22.

Other trials give weaker bounds: 31.38 W/(m K) for f = v and 28.83 W/(m K) for the periodic drift function Σ n̂_x sin(q·d), summed over the six bonds and taken equal for all branches. Combining all three gives 45.76 W/(m K). In a separate test, halving the error of a trial near the solution reduced the loss in the bound by a factor 3.99, close to the factor 4 expected from second order.

The odd-sector eigenvalues of A⁻¹P run from 0.404 to 1.606. After one step, the improved lower bound exceeds κ₁ by 44.027 − 41.434 = 2.593 W/(m K). Multiplication by 3/0.4044 gives an upper margin of 19.24 W/(m K), and 41.43 + 19.24 reproduces the printed upper bound of 60.67 W/(m K). After three steps the enclosure is 53.03 to 53.23 W/(m K). The deficit of κ₃ is about 0.10 W/(m K), or 0.2% of κ; estimate (10), with g² = 0.110, allows 0.5%.

Division by A reduces the condition number from 26.8 to 3.97. Reaching a relative error of 10⁻⁶ in κ takes 6 steps with this preconditioner and 16 without it. The simple iteration, started from f = 0 with κ read as c b·f, takes 26. For its iterates c b·f is not the variational value: κ − c b·f = c f*·P(f*−f) is of first order in the error of f, whereas for conjugate gradients it is of second order. Started from f = 0 with an odd b, it stays among odd functions in exact arithmetic. The calculation enforces this by using only the odd block of P. The restriction is needed: the largest even-sector eigenvalue of A⁻¹P is 2.69, so in the full space rounding errors grow by a factor 1.69 per step and the iteration, after appearing to converge, eventually diverges. The iteration converges here because the largest eigenvalue in the odd sector is below 2; its contraction factor there is 1.606 − 1 = 0.606.

These errors refer to the solution of one discretized equation. A 5×5×5 mesh gives 60.4 W/(m K) and a 9×9×9 mesh 53.5 W/(m K). Smearing matters more: on the 7×7×7 mesh 0.7 THz gives 43.6 W/(m K) and 0.3 THz gives 64.5 W/(m K) (63.2 on the 9×9×9 mesh), about 20% above the value at 0.5 THz. The model's conductivity is therefore not converged, and a lower bound for one mesh and smearing is not a bound for the infinite crystal.

At 300 K the 7×7×7 value, with 0.5 THz smearing, is 19.5 W/(m K), lower by a factor 2.7. In the classical limit n ≈ k_B T/(ħω), so P grows as T³ and b is independent of T. With c proportional to T², κ varies as 1/T for fixed frequencies and force constants, which would give a factor 3. The lower temperature is outside that limit: at 100 K, ħω/(k_B T) runs from about 0.7 at the lowest mesh frequency, 1.52 THz, to about 3.3 at the highest, 6.81 THz. On this mesh κT, in units of 10³ W/m, is 5.31 at 100 K, 5.85 at 300 K and 5.94 at 1000 K, where it has nearly levelled off. The deviation has no fixed sign: κT is 5.0 at 50 K and rises to 7.2 at 30 K.

The numerical output below lists the successive enclosures and the comparison cases.

Table of computed values

```
mass 50 u; bond 3.0 angstrom
stiffness 20 N/m; Morse exponent 1.5 1/angstrom
temperature 100 K; mesh 7^3; smearing 0.5 THz
highest frequency on mesh 6.812 THz
lowest nonzero frequency on mesh 1.516 THz
modes without translations 1026; events 349674
vertex: relative error against energy 3.5e-13
energy-vector quotient w.P.w/w.A.w 4.88e-03
kappa, dense solution 53.09601 W/(m K)
kappa, matrix-free CG 53.09601 W/(m K)
kappa, relaxation time 33.91485 W/(m K)
one third of relaxation-time value 11.30495 W/(m K)
bound, trial velocity v_x: 31.37662 W/(m K)
bound, trial smooth drift: 28.83308 W/(m K)
bound, trial relaxation-time f: 41.43424 W/(m K)
bound, three trials combined: 45.76322 W/(m K)
loss ratio when trial error is halved 3.994
three-mode example: relaxation-time/true 2.818
A^-1 P odd sector: smallest 0.4044, largest 1.6055
condition number: with A 3.97, without 26.78
Chebyshev factor per step (squared) 0.1100
fixed-point contraction factor 0.6055
CG step: kappa_k, improved lower, upper [W/(m K)]
  0: 0.00000, 11.30495, 83.85728
  1: 41.43424, 44.02728, 60.66874
  2: 51.29306, 51.86462, 55.53273
  3: 52.99908, 53.03042, 53.23156
  4: 53.09321, 53.09408, 53.09967
  5: 53.09594, 53.09596, 53.09610
  6: 53.09601, 53.09601, 53.09601
  7: 53.09601, 53.09601, 53.09601
steps to relative error 1e-6 in kappa (0 = not reached):
  CG with A 6
  CG without preconditioner 16
  fixed-point iteration 26
mesh, T [K], smearing [THz]: kappa, relaxation time [W/(m K)]
  5^3, 100, 0.5: 60.4062, 47.2646
  7^3, 100, 0.7: 43.6183, 30.3197
  7^3, 300, 0.5: 19.5035, 12.7540
```
